# Step flow, terrace nucleation and polytype preservation in silicon carbide growth

## Definitions and conventions

Silicon carbide is a stack of bilayers, each made of one carbon sheet and one silicon sheet. The lateral position of a bilayer's silicon atoms is labelled A, B or C. Neighbouring bilayers carry different letters, and the repeating sequence of letters is the polytype; 4H has the sequence ABCB. The surface considered is the silicon face.

A crystal cut at an angle \(\theta\) to the basal planes has flat terraces of width \(L\) separated by steps. For regular steps one bilayer high, \(\tan\theta=d/L\), where \(d\) is the bilayer height. In step flow, deposited material diffuses to the steps and moves them forward. In terrace nucleation, it forms a new island between them.

The transport model has one effective growth species, whose mobile units are called adatoms. Their density is \(n\), their diffusivity \(D\), their desorption time \(\tau\) and their arrival flux \(F\). The density in equilibrium with a step is \(n_e\), and \(S=n/n_e\) is the supersaturation ratio. A bilayer contains \(N_0=1/\Omega\) units per area. Energies inside exponentials are in units of \(kT\).

A terrace is called safe if the expected density of misstacked nuclei in the finished film stays below a chosen tolerance \(\rho_{\max}\). Some such tolerance is needed, because the classical nucleation rate used below is small but nonzero at any \(S>1\). The maximum safe width therefore belongs to a film thickness and a tolerance as well as to a material.

## What a step knows and a terrace does not

In ideal tetrahedral geometry, take the bond length as 1. The in-plane repeat is then \(a=\sqrt{8/3}\) and the bilayer height is \(4/3\). A new bilayer puts its carbon atoms directly above the silicon atoms of the bilayer below. Its own silicon atoms can then take either of two lateral positions.

Consider the distances from a new silicon atom to the substrate. Three silicon atoms of the top bilayer lie \(4/3\) lower and \(a/\sqrt3\) to the side, at distance
\[
\sqrt{\frac{16}{9}+\frac{8}{9}}=\sqrt{\frac83}\approx1.63 .
\]
This holds for both positions. The carbon atoms of the top bilayer lie \(5/3\) lower. If the new letter equals the letter two bilayers down, one of them is directly below, at distance \(5/3\approx1.67\). Otherwise the nearest are at \(\sqrt{25/9+8/9}\approx1.91\). The two positions thus have equal first and second neighbour shells and differ in the third.

This small difference cannot rebuild 4H. After ABCB the next letter is A, which differs from the letter two places back. After ABC the next letter is B, which equals it. The correct choice alternates, so a fixed preference for either environment fails on every second bilayer. I take the probability that a terrace nucleus is misstacked as \(q=1/2\), averaged over the film. On a single bilayer it can be far from this, because even a small energy difference per unit adds up over a nucleus of many units. A fixed preference for one of the two environments favours the correct position on one bilayer and the wrong one on the next, so on equal terraces of both kinds the misstacked share averages to one half. The favoured position then nucleates faster than the rate derived below, which ignores the preference: in the worked case a difference of 10 meV per unit raises the misstacked rate about fivefold. Coupling to deeper bilayers can also move the share well away from one half. The value \(q=1/2\) is therefore a model choice; factors of this size change the safe width by only a few percent.

At a step the new material joins a bilayer that already has a letter. Suppose the letter changed partway along that bilayer. The two sets of silicon positions are separated by \(a/\sqrt3\), less than the normal silicon spacing \(a\), so neighbouring sites of both sets cannot be filled.

The cost can be counted on a periodic strip with six carbon rows. Each gap between rows holds one silicon row, and each silicon atom has three in-layer bonds, which gives 18 bonds per repeat along the rows. A strip with both positions has two boundaries. At one of them, the silicon sites in successive gaps are only \(a/\sqrt3\) apart, so one silicon row must be left out. At the other they are \(2a/\sqrt3\) apart and both fit. Five silicon rows remain, with 15 bonds. A search over all ways of filling whole silicon rows confirms this maximum for rigid, ideal sites.

The pair of boundaries costs three bonds per repeat, and the cost grows with boundary length. Counting at the carbon rows shows how it is shared: one bond per repeat is missing at the boundary where both silicon rows fit, and two at the other. A single boundary of either kind therefore has a cost. Continuing the existing letter costs none of them. This is how a step transmits stacking order: the riser exposes the edge of a bilayer whose lateral position is already decided.

The information comes from upstream. At height \(h\) above the original surface, the basal plane through a point meets that surface a distance \(h/\tan\theta\) away. For \(h=10\ \mu\mathrm m\) and \(\theta=4^\circ\) this is \(143\ \mu\mathrm m\). Close to the upstream edge of a finite crystal there is no such outcrop, and the argument supplies no template there.

Transmission is only half of the explanation. The polytype survives if adatoms also reach steps before they form nuclei.

## Capture by the steps

Let a terrace extend from \(x=-L/2\) to \(x=L/2\). Assume straight steps that are perfect sinks, holding \(n=n_e\) at both edges, and steps slow enough for the density to be steady. Nuclei are assumed too rare to disturb it. Then
\[
D\frac{d^2n}{dx^2}-\frac{n}{\tau}+F=0 .
\]
Put \(u=n-F\tau\) and \(\lambda=\sqrt{D\tau}\). The equation becomes \(u''=u/\lambda^2\), whose symmetric solution is proportional to \(\cosh(x/\lambda)\). The edge condition fixes the factor:
\[
n=F\tau+(n_e-F\tau)\frac{\cosh(x/\lambda)}{\cosh(L/2\lambda)} .
\]
Dividing by \(n_e\) and writing \(S_\infty=F\tau/n_e\),
\[
S(x)=1+(S_\infty-1)\left[1-\frac{\cosh(x/\lambda)}{\cosh(L/2\lambda)}\right].
\]

For \(L\ll\lambda\), use \(\cosh y\approx1+y^2/2\). The bracket becomes \((L^2/4-x^2)/(2\lambda^2)\). Define the net flux \(F'=F-n_e/\tau\). Since
\[
\frac{S_\infty-1}{\lambda^2}=\frac{F\tau-n_e}{n_eD\tau}=\frac{F'}{Dn_e},
\]
the profile is a parabola with centre value \(S_0\):
\[
S(x)-1=\frac{F'}{2Dn_e}\left(\frac{L^2}{4}-x^2\right),\qquad
S_0-1=\frac{F'L^2}{8Dn_e}.
\]
Doubling the width makes the excess at the centre four times larger.

The mean time to capture follows from the same geometry. The expected time \(t(x)\) to reach an edge obeys \(Dt''=-1\) with \(t(\pm L/2)=0\), so \(t=(L^2/4-x^2)/(2D)\). The average of \(x^2\) over the terrace is \(L^2/12\), hence
\[
\bar t=\frac{1}{2D}\left(\frac{L^2}{4}-\frac{L^2}{12}\right)=\frac{L^2}{12D}.
\]

The slow-step assumption can also be checked. In this limit each step receives \(F'L\) units per length and time, so its speed is \(v=F'L/N_0\). Its motion is negligible when
\[
\frac{vL}{D}=\frac{F'L^2}{N_0D}=\frac{8n_e}{N_0}(S_0-1)\ll1 .
\]

## Nucleation on the terrace

A circular cluster of \(i\) units has area \(i\Omega\) and perimeter \(2\sqrt{\pi\Omega i}\). With edge energy \(g\) per length, its free energy in units of \(kT\) is
\[
\Phi(i)=G\sqrt i-i\ln S,\qquad G=\frac{2g\sqrt{\pi\Omega}}{kT}.
\]
The maximum, from \(G/(2\sqrt i)=\ln S\), is at
\[
i^*=\left(\frac{G}{2\ln S}\right)^2,\qquad \Phi(i^*)=\frac{G^2}{4\ln S}.
\]

For the rate, let every cluster gain units at rate \(\beta=sDn\), with a constant capture number \(s\). At \(S=1\) the cluster populations are \(n_e e^{-G(\sqrt i-1)}\), and gain and loss must balance. This fixes the loss rate
\[
\alpha_{i+1}=sDn_e\,e^{G(\sqrt{i+1}-\sqrt i)} .
\]
At another \(S\), let \(N_i\) be the actual steady populations and define \(M_i=n_eS^i e^{-G(\sqrt i-1)}\). Substitution shows that \(\beta M_i=\alpha_{i+1}M_{i+1}\). The steady current up the chain is therefore
\[
J=\beta N_i-\alpha_{i+1}N_{i+1}
=\beta M_i\left(\frac{N_i}{M_i}-\frac{N_{i+1}}{M_{i+1}}\right).
\]
Divide by \(\beta M_i\) and sum over \(i\). The right side telescopes from \(N_1/M_1=1\) to zero, since large clusters are removed into growing islands. Thus
\[
J=\frac{\beta n_e e^{G}}{\sum_i e^{\Phi(i)}} .
\]

When \(i^*\) is large, the sum may be replaced by an integral. With \(u=\sqrt i\), \(di=2u\,du\) and \(u^*=G/(2\ln S)\), completing the square gives
\[
\Phi=\frac{G^2}{4\ln S}-(\ln S)(u-u^*)^2 .
\]
The Gaussian integral, with its lower tail extended, gives
\[
\sum_i e^{\Phi(i)}\approx2u^*\sqrt{\frac{\pi}{\ln S}}\;e^{G^2/(4\ln S)}
=\frac{\sqrt\pi\,G}{(\ln S)^{3/2}}\,e^{G^2/(4\ln S)} .
\]
Using \(\beta=sDn_eS\),
\[
J=sDn_e^2S\,\frac{(\ln S)^{3/2}}{\sqrt\pi\,G}
\exp\left[G-\frac{G^2}{4\ln S}\right].
\]
The local sensitivity of this rate is
\[
m=\frac{d\ln J}{d\ln S}=1+\frac{3}{2\ln S}+\frac{G^2}{4(\ln S)^2}
=1+\frac{3}{2\ln S}+i^* .
\]
A critical cluster of many units therefore means a very steep dependence on supersaturation.

## From nucleation rate to safe width

Nucleation is concentrated near the middle of the terrace. There the parabola gives
\[
\ln S(x)\approx\ln S_0-\frac{F'x^2}{2Dn_eS_0}.
\]
Multiplying the decrease by \(m\) gives \(J(x)\approx J(S_0)e^{-x^2/2w^2}\), with \(w^2=Dn_eS_0/(mF')\). Eliminating \(F'\) through \(F'=8Dn_e(S_0-1)/L^2\),
\[
\frac wL=\sqrt{\frac{S_0}{8m(S_0-1)}} .
\]
For \(w\ll L\), integrating the Gaussian over all \(x\) and dividing by \(L\) gives the terrace mean
\[
\langle J\rangle\approx J(S_0)\sqrt{2\pi}\,
\sqrt{\frac{S_0}{8m(S_0-1)}} .
\]

One bilayer takes a time \(N_0/F'\) when \(L\ll\lambda\). A film of \(K\) bilayers therefore contains the expected density of misstacked nuclei
\[
\rho=qK\frac{N_0}{F'}\langle J\rangle .
\]
Every such nucleus is counted as an inclusion; if some disappear without trace, the real density is lower. Setting \(\rho=\rho_{\max}\) determines a critical centre ratio \(S_c\), and the parabola converts it to a width:
\[
L_{\max}=\sqrt{\frac{8Dn_e(S_c-1)}{F'}} .
\]

The limit is sharp although nucleation is random. Since \(S_0-1\propto L^2\), we have \(dS_0/d\ln L=2(S_0-1)\). Neglecting the slow change of \(w/L\),
\[
\frac{d\ln\rho}{d\ln L}\approx\frac{2m(S_0-1)}{S_0}.
\]

## A worked case

The following are round model parameters, not measured data for silicon carbide. Take \(T=1800\) K, so \(kT=0.1551\) eV, with in-plane repeat 0.3 nm and \(d=0.25\) nm. Then \(\Omega=0.07794\ \mathrm{nm^2}\) and \(N_0=12.83\ \mathrm{nm^{-2}}\). Let \(D=10^8\ \mathrm{nm^2/s}\), \(\tau=0.01\) s and \(n_e=10^{-4}N_0=1.283\times10^{-3}\ \mathrm{nm^{-2}}\). Ten bilayers arrive per second, and desorption leaves \(F'=128.17\ \mathrm{nm^{-2}s^{-1}}\).

With \(g=2\) eV/nm, \(G=12.76\); the capture number is \(s=5\). The film is \(10\ \mu\mathrm m\) thick, so \(K=40000\) and growth takes about 4004 s. The tolerance is one inclusion per \(\mathrm{cm^2}\), or \(10^{-14}\ \mathrm{nm^{-2}}\).

The closed condition gives \(S_c=2.1095\), and
\[
L_{\max}=\sqrt{\frac{8(10^8)(1.283\times10^{-3})(1.1095)}{128.17}}\ \mathrm{nm}
\approx94.3\ \mathrm{nm}.
\]
Numerical averaging with the full diffusion profile also gives 94.3 nm. This agreement tests the approximations within the model, not the model's chemistry.

At this width the critical cluster has 73 units and \(\Phi(i^*)=54.5\). The exponent in \(J\) is \(12.76-54.52=-41.76\), and the centre rate is \(3.62\times10^{-17}\ \mathrm{nm^{-2}s^{-1}}\). The terrace mean is 0.138 of this, or \(4.99\times10^{-18}\ \mathrm{nm^{-2}s^{-1}}\); the Gaussian estimate of the factor is 0.140. The density follows as
\[
\rho\approx\tfrac12(4004)(4.99\times10^{-18})\ \mathrm{nm^{-2}}
\approx1.0\times10^{-14}\ \mathrm{nm^{-2}},
\]
as required.

The comparison between capture and nucleation is now explicit. An adatom reaches a step after \(7.4\ \mu\mathrm s\) on average, and \(F'/\langle J\rangle=2.6\times10^{19}\) units are incorporated for each nucleus formed. So large a ratio is needed because a square centimetre of the film contains \(KN_0\approx5\times10^{19}\) units, and the tolerance allows about two nuclei there, one of them misstacked.

The assumptions hold at this width: \(L/\lambda\approx0.09\) and \(vL/D=8.9\times10^{-4}\). The critical radius \(\sqrt{i^*\Omega/\pi}\approx1.3\) nm is also smaller than \(w\approx5\) nm, so the supersaturation varies little across a critical cluster at the centre.

## How firm the limit is

The computed logarithmic slope of \(\rho\) is 80.8, against 80.0 from the formula. A terrace 10% narrower than \(L_{\max}\) gives \(8.5\times10^{-5}\) inclusions per \(\mathrm{cm^2}\); one 10% wider gives \(1.2\times10^3\). If widths vary across a surface, the persistently widest terraces can therefore dominate the inclusions, and the mean width is a poor safety criterion.

The same slope makes the limit insensitive to quantities that multiply the rate. Relaxing the tolerance a hundredfold should widen it by a factor of about \(e^{\ln100/80.8}\approx1.06\); the full result is 100.2 nm. A tenfold capture number reduces it to 91.7 nm. Edge energy enters the exponent instead: raising it by 10% gives 106.2 nm, an increase of about 13%.

Growth rate matters more than the tolerance or the capture number, though less than the edge energy for the same relative change. At fixed \(S_c\), \(L_{\max}\propto F'^{-1/2}\), so four times the arrival flux would halve the width. The calculated value is 48.0 nm, a ratio of 0.508. The small excess arises because the same film grows in about a quarter of the time, so \(J\) may be four times larger. This raises \(\ln S_c\) by roughly \(\ln4/m\approx0.018\) and the width by a little under 2%.

For regular single steps and these model parameters, which do not predict a value for real silicon carbide, the smallest safe off-angle is \(\arctan(0.25/94.3)\approx0.15^\circ\). A \(4^\circ\) cut has terraces of \(0.25/\tan4^\circ=3.58\) nm and a centre excess \(S_0-1=1.6\times10^{-3}\). The formal critical radius is then hundreds of nanometres, far larger than the terrace. The classical rate formula has no quantitative meaning there, but the conclusion that a critical island does not fit is clear.

The large margin allows for step bunching. If \(b\) single steps merge at fixed angle, the terraces become \(b\) times wider. With the bunch still a perfect sink at the same \(n_e\), 26 bilayers give 93.0 nm and remain within tolerance, while 27 give 96.5 nm and exceed it. These figures use \(q=1/2\). A bunch of an even number of bilayers exposes the same termination on every terrace, so the average over terminations does not apply to it. Setting \(q=1\) without changing the nucleation rate would keep the 26-bilayer case within tolerance, but a stacking preference strong enough to bring \(q\) near 1 also speeds nucleation. With a difference of 10 meV per unit, the unfavourable termination gives about 3 inclusions per \(\mathrm{cm^2}\), above the tolerance. The limit for even bunches therefore depends on the strength of the preference and on which termination is exposed. In this model, a steep cut protects the polytype only while bunching stays limited.

## When desorption or attachment changes the answer

If \(L\) is comparable with \(\lambda\), set \(S(0)=S_c\) in the full profile. Then \(1/\cosh(L/2\lambda)=(S_\infty-S_c)/(S_\infty-1)\), and
\[
L=2\lambda\,\operatorname{arcosh}\frac{S_\infty-1}{S_\infty-S_c}.
\]
Here \(S_c\) must be found with the growth time and terrace average for that regime. For \(S_\infty\gg S_c\), the argument is close to \(1+(S_c-1)/S_\infty\). Using \(\operatorname{arcosh}(1+\epsilon)\approx\sqrt{2\epsilon}\) recovers the earlier square root.

Desorption also keeps the centre ratio below \(S_\infty\), however wide the terrace. This is not absolute immunity. An \(S_\infty\) only slightly below the \(S_c\) of a narrow terrace is not enough, because on a wide terrace growth takes longer and nearly the whole width can nucleate. For \(L\gg\lambda\), adatoms are captured only from strips of width about \(\lambda\) beside each step, so the growth time increases in proportion to \(L\), and \(\rho\) does too. The prefactor can nevertheless be minute: shortening \(\tau\) until \(S_\infty=1.5\) gives \(9\times10^{-18}\) inclusions per \(\mathrm{cm^2}\) at \(L=10\ \mu\mathrm m\). The price is slow growth, since most of the arriving material evaporates.

Steps that capture imperfectly act in the opposite direction. Let the flux into each edge be \(\kappa(n_{\rm edge}-n_e)\). For \(L\ll\lambda\) and \(L\ll2\kappa\tau\), desorption of the excess adatoms is negligible. Each edge then receives \(F'L/2\), so \(n_{\rm edge}-n_e=F'L/(2\kappa)\). This excess adds to the parabola everywhere, and the threshold condition becomes
\[
\frac{L^2}{8D}+\frac{L}{2\kappa}=\frac{n_e(S_c-1)}{F'} .
\]
For a given \(S_c\), the added positive term makes the safe width smaller. If attachment is the slower process, \(L_{\max}\approx2\kappa n_e(S_c-1)/F'\), which falls as \(1/F'\) rather than \(1/\sqrt{F'}\). The profile is then flatter, so \(S_c\) must be recalculated with a larger share of the terrace nucleating.

The model leaves out defects and impurities that help nuclei form, steps supplied by screw dislocations rather than by the cut, and the separate chemistry of silicon and carbon. Where these matter, a width calculated for a clean terrace is no guarantee of safety. The numerical output below lists the values for the worked case.

## Values computed for the example and the checks

```
Second-shell count, 4H ends ABCB, right/wrong: 3 3
Third-shell cumulative, ends ABCB, right/wrong: 3 4
Second-shell count, 4H ends ABC, right/wrong: 3 3
Third-shell cumulative, ends ABC, right/wrong: 4 3
In-layer bonds, six rows, position 1 / 2: 18 18
Most in-layer bonds with both positions: 15
Temperature: 1800 K; kT: 0.1551 eV
In-plane repeat: 0.3 nm; bilayer height: 0.25 nm
Area per unit: 0.07794 nm^2; site density: 12.830 nm^-2
Diffusivity: 1.0e+08 nm^2/s; desorption time: 0.01 s
Desorption length: 1000 nm
Equilibrium adatom density: 1.2830e-03 nm^-2
Arrival flux: 128.30 nm^-2 s^-1 = 10 bilayers/s
Net flux: 128.17 nm^-2 s^-1
Desorption-limited ratio S_inf: 1000
Edge energy: 2.0 eV/nm; edge number G: 12.761
Capture number: 5.0; wrong-stacking chance: 0.5
Film: 10 um = 40000 bilayers
Growth time, small-L limit: 4004.0 s
Tolerance: 1 cm^-2
Safe width, full calculation: 94.32 nm
Safe width, closed formula: 94.26 nm
Critical ratio S_c, closed formula: 2.1095
Centre ratio at safe width, full: 2.1100
Critical cluster size: 73.0 units
Nucleation barrier G^2/(4 ln S): 54.52 kT
Rate slope m: 76.03
Centre nucleation rate: 3.623e-17 nm^-2 s^-1
Centre rate from cluster chain: 3.623e-17 nm^-2 s^-1
Terrace mean rate: 4.991e-18 nm^-2 s^-1
Mean/centre rate, numeric: 0.1378
Mean/centre, Gaussian: 0.1401
Units arriving (net) per nucleus: 2.57e+19
Mean capture time: 7.41 us
Random-walk capture time: 7.42 us
Step-motion number vL/D: 8.89e-04
d ln(density)/d ln(L), numeric: 80.8
d ln(density)/d ln(L), formula: 80.0
Inclusions at 0.9 L_max: 8.53e-05 cm^-2
Inclusions at 1.1 L_max: 1.20e+03 cm^-2
Safe width, four times the flux: 47.96 nm
Safe width, 100 times the tolerance: 100.17 nm
Safe width, 10 times the capture number: 91.74 nm
Safe width, edge energy up 10%: 106.19 nm
Inclusions, S_inf = 1.5, L = 10 um: 9.1e-18 cm^-2
Minimum off-angle: 0.1519 deg
Terrace width at 4 deg: 3.575 nm
Centre S - 1 at 4 deg: 1.596e-03
Largest safe bunch at 4 deg: 26 bilayers
Upstream source distance: 143.0 um
```
